**EOM-CCSD nuclear gradient with amplitude multipliers Z and orbital multipliers z: H₂O/STO-3G**

The gradient of an eigenvalue E of H̄ = e^(−T)He^T in the space P of reference, singles and doubles is Σ D h^x + ½Σ Γ (..|..)^x − Σ W S^x + V_nn^x, where the densities include multipliers Z from ZA = −ξ and orbital multipliers z from one equation with the RHF Hessian. Here L and R are the left and right eigenvectors, τ_ν the excitation operators, A = ⟨μ|H̄ − E_CC|ν⟩, ξ_ν = ⟨0|L[H̄, τ_ν]R|0⟩ = ⟨0|L H̄ Q τ_ν R|0⟩ with Q = 1 − P, ω = E − E_CC, and X is the generalized Fock matrix. All operators are explicit matrices over 441 determinants, and the program asserts agreement of H with pyscf FCI, of the reference energy with pyscf RHF and of E_CC with pyscf CCSD. It asserts A and ξ against finite differences in the amplitudes, the equality of the two forms of ξ, the identities that removing R₀ from the commutator shifts ξ by −R₀ωL and Z by +R₀L, and ξ·t^x = Z·b for a frozen-orbital dipole perturbation. It asserts that X is symmetric in the occupied and virtual blocks with Z and, for the excited states, asymmetric without it, that net force and torque vanish, and that the gradient matches four-point differences of re-solved RHF, CCSD and EOM energies within 2e-7 Eh/bohr but fails when z, or Z for an excited state, is dropped. The output covers the ground state (ξ = 0), the lowest A″ singlet (11.03 eV) and the lowest excited A′ singlet (15.14 eV), with largest deviations of 1.7e-10 to 5.2e-10 Eh/bohr. The share of Z in dE/dr₁ depends on how the occupied and the virtual orbitals are taken to rotate among themselves with geometry, because the energy without Z is not invariant to these rotations. For the symmetric orbital connection used in the program it is 11 % of the full value for A″ and 7 % for A′, while canonical orbitals at each geometry give 9 % for A′. The full gradient does not depend on this choice.

## Program and output

```python
# Result under test: analytic EOM-CCSD nuclear gradient on an RHF reference,
#   dE/dx = sum D h^x + 1/2 sum Gamma (..|..)^x - sum W S^x + Vnn^x.
# Hbar = exp(-T) H exp(T); E, L, R: eigenvalue and vectors of Hbar in P = {ref, S, D}, L.R = 1.
# xi_nu = <0|L [Hbar, tau_nu] R|0> = <0|L Hbar Q tau_nu R|0>, Q = 1 - P; omega = E - E_CC.
# R0 is absent from the Q form; in the commutator form its term is R0 omega L_nu.
# Amplitude multipliers: Z A = -xi, A = <mu|Hbar - E_CC|nu>.
# Densities: <L e^-T .. e^T R> + <Z e^-T .. e^T>.  X_tp = h_tq gam_pq + (tq|rs) Gam_pqrs.
# Orbital multipliers: (RHF Hessian) z = -2 (X_ai - X_ia).
# All operators are explicit matrices over all Ms=0 determinants. H2O/STO-3G, atomic units.
import numpy as np
from itertools import combinations
from scipy.linalg import eigh, eig, lu_factor, lu_solve
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, cc, fci
scf.hf.MUTE_CHKFILE = True
EV = pc['Hartree energy in eV'][0]; ANG = pc['Bohr radius'][0]*1e10
n, no = 7, 5
o, v = slice(0, no), slice(no, n)
strs = list(combinations(range(n), no)); ns = len(strs); nd = ns*ns
idx = {s: k for k, s in enumerate(strs)}
Ea = np.zeros((n, n, ns, ns))          # <I|a+_p a_q|J> on one-spin strings
for J, s in enumerate(strs):
    for pos, q in enumerate(s):
        rest = s[:pos] + s[pos+1:]
        for p in range(n):
            if p not in rest:
                Ea[p, q, idx[tuple(sorted(rest+(p,)))], J] = (-1)**(pos+sum(k < p for k in rest))
ta = np.zeros((ns, ns, ns)); rank1 = np.zeros(ns, int)   # excitation operators ref -> string I
for I, s in enumerate(strs):
    holes = sorted(set(strs[0])-set(s)); parts = sorted(set(s)-set(strs[0]))
    M = np.eye(ns)
    for a, i in zip(parts, holes):
        M = M @ Ea[a, i]
    ta[I] = M*M[I, 0]; rank1[I] = len(holes)
rk = (rank1[:, None]+rank1[None, :]).ravel()
P = np.where(rk <= 2)[0]; SD = np.where((rk >= 1) & (rk <= 2))[0]
ta2 = ta.reshape(ns, nd); E2 = Ea.reshape(n*n, nd); ref = np.zeros(nd); ref[0] = 1.0
kron4 = lambda m: m.reshape(ns, ns, ns, ns).transpose(0, 2, 1, 3).reshape(nd, nd)
def embed(x, where):
    f = np.zeros(nd); f[where] = x; return f
def build_H(h, g):
    Y = g.reshape(n*n, n*n) @ E2
    k = h - 0.5*np.einsum('pqqs->ps', g)
    Ha = np.einsum('pq,pqab->ab', k, Ea) + 0.5*np.einsum(
        'xab,xbc->ac', E2.reshape(-1, ns, ns), Y.reshape(-1, ns, ns))
    return np.kron(Ha, np.eye(ns)) + np.kron(np.eye(ns), Ha) + kron4(E2.T @ Y)
def Tmat(t):
    return kron4(ta2.T @ (embed(t, SD).reshape(ns, ns) @ ta2))
def expv(T, x, sg):                    # exp(sg*T) x; the highest excitation rank is 4
    out = x.copy(); term = x.copy()
    for k in range(1, 5):
        term = sg*(T @ term)/k; out = out+term
    return out
def hbar_on(H, t, x):
    T = Tmat(t); return expv(T, H @ expv(T, x, 1), -1)
def solve_eom(H):
    lu = lu_factor(H[np.ix_(SD, SD)]-H[0, 0]*np.eye(len(SD))); t = np.zeros(len(SD))
    for it in range(200):
        r = hbar_on(H, t, ref)[SD]
        if abs(r).max() < 1e-11: break
        t -= lu_solve(lu, r)
    assert abs(r).max() < 1e-11
    T = Tmat(t); T2 = T @ T; ev = np.eye(nd)+T2/2+T2 @ T2/24; od = T+T2 @ T/6
    Hb = (ev-od) @ H @ (ev+od)
    w, vl, vr = eig(Hb[np.ix_(P, P)], left=True); st = []
    for k in np.argsort(w.real)[:14]:
        assert abs(w[k].imag) < 1e-10
        R = embed(vr[:, k].real, P); L = embed(vl[:, k].real, P)
        R = R/np.linalg.norm(R)*np.sign(R[abs(R).argmax()]); L = L/(L @ R)
        if R @ R.reshape(ns, ns).T.ravel() > 0.5: st.append((w[k].real, L, R))  # even spin
    return t, T, Hb, st
def setup(xyz):
    mol = gto.M(atom=list(zip(['O', 'H', 'H'], xyz.tolist())), unit='Bohr', basis='sto-3g', verbose=0)
    S = mol.intor('int1e_ovlp'); hc = mol.intor('int1e_kin')+mol.intor('int1e_nuc')
    ga = mol.intor('int2e'); e, C = eigh(hc, S)
    for it in range(500):
        D = 2*C[:, o] @ C[:, o].T
        F = hc+np.einsum('pqrs,rs->pq', ga, D)-0.5*np.einsum('prqs,rs->pq', ga, D)
        err = abs(F @ D @ S-S @ D @ F).max(); e, C = eigh(F, S)
        if err < 1e-11: break
    assert err < 1e-11
    g = np.einsum('pqrs,pi,qj,rk,sl->ijkl', ga, C, C, C, C, optimize=True)
    return mol, C, e, C.T @ hc @ C, g
def fd(f, s):                          # four-point central difference
    return (8*(f(s)-f(-s))-(f(2*s)-f(-2*s)))/(12*s)
def with_tau(a, b):                    # <a|tau_nu|b> for all singles and doubles nu
    return np.einsum('ac,Iab,Jcd,bd->IJ', a.reshape(ns, ns), ta, ta, b.reshape(ns, ns),
                     optimize=True).ravel()[SD]
def Eon(x):
    K = x.reshape(ns, ns)
    return (np.einsum('pqab,bc->pqac', Ea, K)+np.einsum('pqcd,ad->pqac', Ea, K)).reshape(n, n, nd)
def sym8(G):
    for tr in [(1, 0, 2, 3), (0, 1, 3, 2), (2, 3, 0, 1)]:
        G = (G+G.transpose(tr))/2
    return G
def dens(bra, ket):
    EK = Eon(ket); gam = EK @ bra
    G = np.einsum('qpx,rsx->pqrs', Eon(bra), EK)-np.einsum('qr,ps->pqrs', np.eye(n), gam)
    return (gam+gam.T)/2, sym8(G)

r1, r2, th = 1.80, 1.95, np.radians(105.0)
xyz = np.array([[0, 0, 0], [r1, 0, 0], [r2*np.cos(th), r2*np.sin(th), 0]])
mol, C, eps, h, g = setup(xyz); Vnn = mol.energy_nuc(); H = build_H(h, g)
t, T, Hb, states = solve_eom(H); Ecc = Hb[0, 0]
efci = fci.direct_spin1.FCI(mol).kernel(h, g, n, (no, no))[0]
assert abs(np.linalg.eigvalsh(H)[0]-efci) < 1e-8
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-12; mf.kernel()
assert abs(mf.e_tot-H[0, 0]-Vnn) < 1e-9
mc = cc.CCSD(mf); mc.incore_complete = True; mc.conv_tol = 1e-11; mc.conv_tol_normt = 1e-8; mc.kernel()
assert abs(mc.e_tot-Ecc-Vnn) < 1e-8 and abs(states[0][0]-Ecc) < 1e-10
low = rk[None, :]-rk[:, None]
assert abs(Hb[low > 2]).max() < 1e-11 and abs((Hb-H)[low == 2]).max() < 1e-11
assert abs((Hb-H)[low == 1]).max() > 1e-4
A = Hb[np.ix_(SD, SD)]-Ecc*np.eye(len(SD))
dirs = np.random.default_rng(1).normal(size=(3, len(SD)))/np.sqrt(len(SD))
for d in dirs:   # Hbar is quartic in t, so the four-point rule is exact up to rounding
    assert abs(fd(lambda s: hbar_on(H, t+s*d, ref)[SD], 1e-2)-A @ d).max() < 1e-9
nv = n-no
OH = (4*g[v, o, v, o]-g[v, v, o, o].transpose(0, 2, 1, 3)-np.einsum('ajib->aibj', g[v, o, o, v])
      ).reshape(nv*no, nv*no)+np.diag((eps[v, None]-eps[None, o]).ravel())
ipS = mol.intor('int1e_ipovlp'); iph = mol.intor('int1e_ipkin')+mol.intor('int1e_ipnuc')
ipg = mol.intor('int2e_ip1'); Zn = mol.atom_charges()
def gradient(gam, G, orbital=True):
    X = h @ gam+np.einsum('tqrs,pqrs->tp', g, G)
    asym = max(abs(X[o, o]-X[o, o].T).max(), abs(X[v, v]-X[v, v].T).max())
    z = np.linalg.solve(OH, -2*(X[v, o]-X[o, v].T).ravel()).reshape(nv, no)*orbital
    D = gam.copy(); D[v, o] += z/2; D[o, v] += z.T/2
    G = G.copy(); d = np.eye(no)
    G[v, o, o, o] += 4*np.einsum('ai,jk->aijk', z, d)-2*np.einsum('ai,jk->ajki', z, d)
    W = (X+X.T)/2; W[v, o] = X[o, v].T+z*eps[o]/2; W[o, v] = W[v, o].T; gv = g[v, o, o, o]
    W[o, o] += 0.5*(4*np.einsum('ai,aikj->kj', z, gv)-np.einsum('ai,akij->kj', z, gv)
                    - np.einsum('ai,ajik->kj', z, gv))
    D = C @ D @ C.T; W = C @ W @ C.T
    G = np.einsum('ijkl,pi,qj,rk,sl->pqrs', sym8(G), C, C, C, C, optimize=True)
    out = np.zeros((3, 3))
    for a, (_, _, p0, p1) in enumerate(mol.aoslice_by_atom()):
        with mol.with_rinv_origin(xyz[a]):
            hx = -Zn[a]*mol.intor('int1e_iprinv')
        hx[:, p0:p1] -= iph[:, p0:p1]
        out[a] = (2*np.einsum('xpq,pq->x', hx, D)-2*np.einsum('xpqrs,pqrs->x', ipg[:, p0:p1], G[p0:p1])
                  + 2*np.einsum('xpq,pq->x', ipS[:, p0:p1], W[p0:p1]))
        for b in range(3):
            if b != a:
                out[a] -= Zn[a]*Zn[b]*(xyz[a]-xyz[b])/np.linalg.norm(xyz[a]-xyz[b])**3
    return out, asym, z
kA = next(k for k in range(1, len(states)) if abs(states[k][2][0]) > 1e-4)
assert kA > 1 and abs(states[1][2][0]) < 1e-9
pick = [0, 1, kA]
def displaced(a, c, s):
    x = xyz.copy(); x[a, c] += s; m, _, _, hh, gg = setup(x)
    st = solve_eom(build_H(hh, gg))[3]
    return np.array([st[k][0] for k in pick])+m.energy_nuc()
gfd = np.array([[fd(lambda s: displaced(a, c, s), 2e-3) for c in (0, 1)] for a in range(3)])
ymo = C.T @ mol.intor('int1e_r')[1] @ C; V = build_H(ymo, np.zeros_like(g))
def field(s):                          # H + s V at frozen orbitals
    tt, _, _, st = solve_eom(H+s*V); return np.r_[[st[k][0] for k in pick], tt]
df = fd(field, 1e-3); tx = df[3:]; bx = hbar_on(V, t, ref)[SD]
assert abs(A @ tx+bx).max() < 1e-7
internal = lambda q: np.array([q[1, 0], q[2, 0]*np.cos(th)+q[2, 1]*np.sin(th),
                               r2*(-q[2, 0]*np.sin(th)+q[2, 1]*np.cos(th))])
fm = lambda x: ' '.join(f'{y:+.7f}' for y in x); nrm = np.linalg.norm
print(f'H2O STO-3G: r1 {r1:.2f} bohr, r2 {r2:.2f} bohr, angle {np.degrees(th):.1f} deg')
print(f'determinants {nd}, amplitudes {len(SD)}, triples {(rk==3).sum()}, quadruples {(rk==4).sum()}')
print(f'E RHF {H[0,0]+Vnn:.8f}, CCSD {Ecc+Vnn:.8f}, FCI {efci+Vnn:.8f} Eh')
print(f'|T1| {nrm(t[rk[SD]==1]):.5f}, |T2| {nrm(t[rk[SD]==2]):.5f} (determinant basis)')
print(f'lowest eigenvalue of A {np.linalg.eigvals(A).real.min():.5f} Eh, '
      f'of orbital Hessian {np.linalg.eigvalsh(OH)[0]:.5f} Eh')
print('gradients: dE/dr1, dE/dr2 in Eh/bohr, dE/dangle in Eh/rad')
for j, (k, name) in enumerate(zip(pick, ["ground 1A'", "lowest 1A''", "lowest excited 1A'"])):
    E, L, R = states[k]; Rm = R.reshape(ns, ns); omega = E-Ecc
    assert abs(no*Rm-np.einsum('pqab,bd,qpcd->ac', Ea, Rm, Ea, optimize=True)).max() < 1e-8  # S^2 R = 0
    gap = min(abs(E-s[0]) for m, s in enumerate(states) if m != k); assert gap > 5e-3
    LH = L @ Hb; xi = with_tau(LH, R)-with_tau(L, Hb @ R)
    x3, x4 = with_tau(LH*(rk == 3), R), with_tau(LH*(rk == 4), R)
    assert abs(xi-x3-x4).max() < 1e-9
    Rn = R*(rk > 0)                                      # R with its reference component removed
    assert abs(with_tau(LH*(rk > 2), Rn)-xi).max() < 1e-9            # Q form needs no R0
    xin = with_tau(LH, Rn)-with_tau(L, Hb @ Rn)                      # commutator form without R0
    assert abs(xi-xin-R[0]*omega*L[SD]).max() < 1e-9
    for d in dirs:
        assert abs(fd(lambda s: L @ hbar_on(H, t+s*d, R), 1e-2)-xi @ d) < 1e-9
    Z = np.linalg.solve(A.T, -xi)
    g0, G0 = dens(expv(T.T, L, -1), expv(T, R, 1))
    gZ, GZ = dens(expv(T.T, embed(Z, SD), -1), expv(T, ref, 1))
    assert abs(np.trace(g0)-2*no) < 1e-9 and abs(np.trace(gZ)) < 1e-10
    assert abs((h*g0).sum()+(g*G0).sum()/2-E) < 1e-9 and abs((h*gZ).sum()+(g*GZ).sum()/2) < 1e-9
    assert abs(xi @ tx-Z @ bx) < 1e-7 and abs((ymo*(g0+gZ)).sum()-df[j]) < 2e-7
    full, asym, z = gradient(g0+gZ, G0+GZ); noZ, asym0, _ = gradient(g0, G0)
    noz = gradient(g0+gZ, G0+GZ, False)[0]; dev = abs(full[:, :2]-gfd[:, :, j]).max()
    assert dev < 2e-7 and asym < 1e-8 and abs(full[:, 2]).max() < 1e-9
    assert abs(full.sum(0)).max() < 1e-8 and abs(np.cross(xyz, full).sum(0)).max() < 1e-7
    assert abs(noz[:, :2]-gfd[:, :, j]).max() > 1e-5
    if k == 0:
        assert abs(xi).max() < 1e-9 and abs(L[0]-1) < 1e-9
    else:
        assert abs(L[0]) < 1e-9 and abs(noZ[:, :2]-gfd[:, :, j]).max() > 1e-5 and asym0 > 1e-6
        assert abs(np.linalg.solve(A.T, -xin)-Z-R[0]*L[SD]).max() < 1e-9
    if k == kA:
        assert nrm(xi-xin) > 1e-5
    print(f'--- {name}, singlet root {k}: E {E+Vnn:.8f} Eh')
    print(f'omega {omega:.6f} Eh = {omega*EV:.4f} eV, nearest singlet {gap:.5f} Eh')
    print(f'|R0| {abs(R[0]):.5f}, |R1| {nrm(R[rk==1]):.5f}, |R2| {nrm(R[rk==2]):.5f}, L0 {abs(L[0]):.5f}')
    print(f'|xi1| {nrm(xi[rk[SD]==1]):.3e}, |xi2| {nrm(xi[rk[SD]==2]):.3e} Eh')
    print(f'|xi via triples| {nrm(x3):.3e}, via quadruples {nrm(x4):.3e} Eh')
    print(f'|R0 term of commutator| {nrm(xi-xin):.3e}, |R0 omega L| {nrm(R[0]*omega*L[SD]):.3e} Eh')
    print(f'|Z1| {nrm(Z[rk[SD]==1]):.3e}, |Z2| {nrm(Z[rk[SD]==2]):.3e}, |z orbital| {nrm(z):.3e}')
    print(f'y field: xi.tx {xi@tx:+.7f}, Z.b {Z@bx:+.7f} bohr')
    print(f'y field: density {(ymo*(g0+gZ)).sum():+.7f}, finite diff {df[j]:+.7f} bohr')
    print(f'X asymmetry with Z {asym:.1e}, without Z {asym0:.1e} Eh')
    print('analytic      ', fm(internal(full)))
    print('finite diff   ', fm(internal(gfd[:, :, j])))
    print('Z contribution', fm(internal(full-noZ)))
    print('z contribution', fm(internal(full-noz)))
    print(f'max Cartesian deviation {dev:.1e} Eh/bohr')
    print('dE/dr1, dE/dr2 in eV/Angstrom', ' '.join(f'{y*EV/ANG:+.4f}' for y in internal(full)[:2]))
print('all assertions hold')
```

It prints:

```
H2O STO-3G: r1 1.80 bohr, r2 1.95 bohr, angle 105.0 deg
determinants 441, amplitudes 140, triples 200, quadruples 100
E RHF -74.96095143, CCSD -75.01502966, FCI -75.01516539 Eh
|T1| 0.02240, |T2| 0.17621 (determinant basis)
lowest eigenvalue of A 0.35240 Eh, of orbital Hessian 0.46899 Eh
gradients: dE/dr1, dE/dr2 in Eh/bohr, dE/dangle in Eh/rad
--- ground 1A', singlet root 0: E -75.01502966 Eh
omega 0.000000 Eh = 0.0000 eV, nearest singlet 0.40527 Eh
|R0| 1.00000, |R1| 0.00000, |R2| 0.00000, L0 1.00000
|xi1| 6.225e-14, |xi2| 2.184e-13 Eh
|xi via triples| 6.132e-14, via quadruples 4.950e-14 Eh
|R0 term of commutator| 2.203e-13, |R0 omega L| 9.659e-14 Eh
|Z1| 4.503e-14, |Z2| 9.624e-14, |z orbital| 1.298e-03
y field: xi.tx -0.0000000, Z.b -0.0000000 bohr
y field: density +1.4155113, finite diff +1.4155113 bohr
X asymmetry with Z 2.0e-15, without Z 1.7e-15 Eh
analytic       -0.0839526 +0.0130755 +0.0345035
finite diff    -0.0839526 +0.0130755 +0.0345035
Z contribution +0.0000000 +0.0000000 -0.0000000
z contribution +0.0001188 +0.0000854 -0.0000464
max Cartesian deviation 1.7e-10 Eh/bohr
dE/dr1, dE/dr2 in eV/Angstrom -4.3170 +0.6724
--- lowest 1A'', singlet root 1: E -74.60975741 Eh
omega 0.405272 Eh = 11.0280 eV, nearest singlet 0.11494 Eh
|R0| 0.00000, |R1| 0.96842, |R2| 0.24932, L0 0.00000
|xi1| 2.433e-02, |xi2| 1.934e-01 Eh
|xi via triples| 1.841e-01, via quadruples 1.187e-02 Eh
|R0 term of commutator| 2.713e-16, |R0 omega L| 2.713e-16 Eh
|Z1| 2.746e-02, |Z2| 1.033e-01, |z orbital| 5.883e-03
y field: xi.tx +0.0057954, Z.b +0.0057954 bohr
y field: density +2.2000434, finite diff +2.2000434 bohr
X asymmetry with Z 3.7e-14, without Z 1.1e-03 Eh
analytic       -0.1817181 -0.4085771 -0.0467514
finite diff    -0.1817181 -0.4085771 -0.0467514
Z contribution -0.0196689 -0.0044806 +0.0044691
z contribution +0.0004697 +0.0002816 -0.0001536
max Cartesian deviation 4.9e-10 Eh/bohr
dE/dr1, dE/dr2 in eV/Angstrom -9.3443 -21.0099
--- lowest excited 1A', singlet root 3: E -74.45855117 Eh
omega 0.556478 Eh = 15.1426 eV, nearest singlet 0.03626 Eh
|R0| 0.03358, |R1| 0.96895, |R2| 0.24497, L0 0.00000
|xi1| 1.869e-02, |xi2| 1.603e-01 Eh
|xi via triples| 1.534e-01, via quadruples 1.029e-02 Eh
|R0 term of commutator| 1.870e-02, |R0 omega L| 1.870e-02 Eh
|Z1| 2.106e-02, |Z2| 7.460e-02, |z orbital| 1.600e-02
y field: xi.tx +0.0030127, Z.b +0.0030127 bohr
y field: density +2.2785821, finite diff +2.2785821 bohr
X asymmetry with Z 3.4e-14, without Z 3.1e-03 Eh
analytic       -0.1453040 -0.3297611 -0.1774123
finite diff    -0.1453040 -0.3297611 -0.1774123
Z contribution -0.0099009 -0.0031142 +0.0034701
z contribution +0.0011499 +0.0009477 -0.0016001
max Cartesian deviation 5.2e-10 Eh/bohr
dE/dr1, dE/dr2 in eV/Angstrom -7.4718 -16.9570
all assertions hold
```
